\section{Affinity and net rate of kink attachment}

\subsection*{Problem}

A model elemental semiconductor crystal grows by step flow at the temperature $T=1000$ K. Adatoms occupy sites on the terraces between the steps. An adatom next to a kink can enter the crystal there, and an atom at the kink can return to an empty terrace site. The growth unit is a single atom, and each attachment leaves behind a kink equivalent to the one before. With M$^*$ for an occupied terrace site, $*$ for an empty one, $\kappa$ for the kink and M$_\mathrm{c}$ for an atom of the crystal, the elementary step is
\begin{equation}
\mathrm{M}^* + \kappa \;\rightleftharpoons\; \mathrm{M_c} + {*} + \kappa .
\label{eq:step}
\end{equation}

The adatoms form an ideal lattice gas: each terrace site holds at most one adatom, and adatoms on different sites do not interact. Surface diffusion is taken to be fast enough for the coverage $\theta$, the occupied fraction of the terrace sites, to be uniform up to the kinks. Each kink exchanges atoms with one adjacent terrace site. The supersaturation is defined as the ratio of adatom activities
\begin{equation}
S=\frac{a}{a_\mathrm{eq}},\qquad a=\frac{\theta}{1-\theta},
\label{eq:S}
\end{equation}
where the subscript eq denotes equilibrium with the crystal at the same temperature. A vapour flux holds it at $S=1.05$.

The following parameters of the model are assumed:
\begin{itemize}
\item equilibrium coverage $\theta_\mathrm{eq}=0.1$;
\item attachment rate constant $k_+=\nu_0\exp(-E/k_\mathrm{B}T)$ with $\nu_0=10$ ps$^{-1}$ and $E=1.2$ eV;
\item number of kinks per step site $p=0.1$;
\item spacing of sites along a step, and of successive atomic rows, $b=0.3$ nm;
\item terrace width of $w=100$ sites.
\end{itemize}

\begin{enumerate}
\item[(a)] For a general elementary step, derive the De Donder relation between the forward rate $r_+$, the reverse rate $r_-$ and the affinity $A$. Express the net rate by the reversibility $z=r_-/r_+$ and prove that $rA\ge 0$.
\item[(b)] Find the affinity, the reversibility and the coverage for step~\eqref{eq:step}.
\item[(c)] Find the attachment, detachment and net rates per kink and the velocity of the step. Enclose the net rate between two expressions linear in the affinity.
\item[(d)] The flux is lowered until the supersaturation is $1/S$ with the former $S$. Find the new net rate and check the sign of $rA$.
\item[(e)] Starting again from $S=1.05$, the flux is stopped, and no adatoms desorb. Find the relaxation time of the coverage and the Gibbs energy released per kink.
\end{enumerate}

\subsection*{Solution}

\paragraph{(a) The De Donder relation.}
Let an elementary step consume $\alpha_i$ and produce $\beta_i$ units of species $i$. Its stoichiometric coefficients are $\nu_i=\beta_i-\alpha_i$, negative for species consumed on balance and positive for species produced. The affinity is defined by
\begin{equation}
A=-\sum_i \nu_i\mu_i ,\qquad \mu_i=\mu_i^\circ+RT\ln a_i ,
\label{eq:A}
\end{equation}
with molar chemical potentials $\mu_i$ and positive, dimensionless activities $a_i$. At constant temperature and pressure, an advance of the step by $d\xi$ moles changes the Gibbs energy by
\begin{equation}
dG=\sum_i\mu_i\nu_i\,d\xi=-A\,d\xi .
\label{eq:dG}
\end{equation}
A positive affinity therefore means that the forward direction lowers $G$.

The kinetic premise is that both directions obey mass action in the activities and cross the same transition state:
\begin{equation}
r_+=\frac{k_+}{\gamma_\ddagger}\prod_i a_i^{\alpha_i},\qquad
r_-=\frac{k_-}{\gamma_\ddagger}\prod_i a_i^{\beta_i}.
\label{eq:rates}
\end{equation}
The rate constants depend on temperature and pressure, but not on composition. The positive factor $\gamma_\ddagger$ is the activity coefficient of the transition state. It may depend on composition, but it is common to both directions and cancels in their ratio:
\begin{equation}
\frac{r_+}{r_-}=\frac{k_+}{k_-}\,\frac{1}{Q},\qquad Q=\prod_i a_i^{\nu_i}.
\label{eq:ratio}
\end{equation}

At equilibrium, detailed balance requires $r_+=r_-$. Equation~\eqref{eq:ratio} then gives $k_+/k_-=Q_\mathrm{eq}=K$, the equilibrium constant. The same state has $A=0$, so that equation~\eqref{eq:A} gives $-\sum_i\nu_i\mu_i^\circ=RT\ln K$. Since neither $K$ nor the standard potentials depend on composition, these two results can be used away from equilibrium at the same temperature and pressure. There
\begin{equation}
A=-\sum_i\nu_i\mu_i^\circ-RT\ln Q=RT\ln\frac{K}{Q},
\end{equation}
and equation~\eqref{eq:ratio} becomes the De Donder relation
\begin{equation}
\frac{r_+}{r_-}=\frac{K}{Q}=\exp\!\left(\frac{A}{RT}\right).
\label{eq:DD}
\end{equation}
The net rate follows by subtraction:
\begin{equation}
r=r_+-r_-=r_+(1-z),\qquad z=\frac{r_-}{r_+}=\frac{Q}{K}=\exp\!\left(-\frac{A}{RT}\right).
\label{eq:net}
\end{equation}

For the inequality, insert $A=RT\ln(r_+/r_-)$ into the product of net rate and affinity:
\begin{equation}
rA=RT\,(r_+-r_-)\ln\frac{r_+}{r_-}\;\ge\;0 .
\label{eq:ineq}
\end{equation}
The logarithm is positive for $r_+>r_-$ and negative for $r_+<r_-$, so both factors have the same sign. Their product vanishes if and only if $r_+=r_-$, which is equilibrium of the step. By equation~\eqref{eq:dG}, $rA$ is the rate at which the step lowers the Gibbs energy.

\paragraph{(b) Affinity, reversibility and coverage.}
The kink stands on both sides of step~\eqref{eq:step} and drops out of $Q$. The crystal is taken as its own standard state, so that M$_\mathrm{c}$ has unit activity. For the terrace, the ideal entropy of mixing gives the Gibbs energy per mole of sites, apart from a constant,
\begin{equation}
g=\theta\mu_\mathrm{ad}^\circ+RT\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)\right].
\end{equation}
Its derivative is the potential for turning an empty site into an occupied one:
\begin{equation}
\mu_{\mathrm{M}^*}-\mu_*=\frac{dg}{d\theta}=\mu_\mathrm{ad}^\circ+RT\ln\frac{\theta}{1-\theta}.
\label{eq:exchange}
\end{equation}
This corresponds to activities $\theta$ for M$^*$ and $1-\theta$ for $*$. Hence
\begin{equation}
Q=\frac{1-\theta}{\theta},\qquad
K=\frac{1-\theta_\mathrm{eq}}{\theta_\mathrm{eq}},\qquad
\frac{K}{Q}=S .
\end{equation}
The affinity is thus fixed by temperature and supersaturation:
\begin{equation}
A=RT\ln S=(8.314\ \mathrm{J\,mol^{-1}\,K^{-1}})(1000\ \mathrm{K})\ln 1.05
=406\ \mathrm{J\,mol^{-1}} .
\end{equation}
Per atom this is $A/N_\mathrm{A}=4.20$ meV, to be compared with $k_\mathrm{B}T=86.2$ meV. The reversibility is
\begin{equation}
z=\exp\!\left(-\frac{A}{RT}\right)=\frac1S=0.9524.
\end{equation}

The coverage follows when equation~\eqref{eq:S} is solved for $\theta$:
\begin{equation}
\theta=\frac{S\theta_\mathrm{eq}}{1-\theta_\mathrm{eq}+S\theta_\mathrm{eq}}=0.10448.
\label{eq:theta}
\end{equation}
As a check, $K=9.000$ and $Q=8.571$, whose ratio $Q/K=0.9524$ reproduces $z$.

The ratio of coverages is not the ratio of activities. Equation~\eqref{eq:theta} gives
\begin{equation}
1-\frac{\theta_\mathrm{eq}}{\theta}=(1-\theta_\mathrm{eq})\left(1-\frac1S\right).
\label{eq:wrong}
\end{equation}
Using $\theta_\mathrm{eq}/\theta$ for $z$ would therefore multiply the net rate by the false factor $1-\theta_\mathrm{eq}=0.900$. The missing part is the dependence of detachment on the fraction of empty sites.

\paragraph{(c) Rates and step velocity.}
For the ideal lattice gas with constant $k_+$ and $k_-$, the common factor $\gamma_\ddagger$ is one. The rates per kink are
\begin{equation}
r_+=k_+\theta,\qquad r_-=k_-(1-\theta),\qquad k_-=\frac{k_+}{K}.
\label{eq:kinkrates}
\end{equation}
The attachment rate constant is
\begin{equation}
k_+=(10\ \mathrm{ps^{-1}})
\exp\!\left(-\frac{1.2\ \mathrm{eV}}{0.086173\ \mathrm{eV}}\right)
=8.959\ \mu\mathrm{s}^{-1},
\end{equation}
and the detachment rate constant is $k_-=0.9955$ $\mu$s$^{-1}$. With the coverage from part (b),
\begin{align}
r_+&=936.0\ \mathrm{ms^{-1}},\\
r_-&=891.5\ \mathrm{ms^{-1}},\\
r&=r_+(1-z)=44.6\ \mathrm{ms^{-1}}.
\end{align}
The mean number of attachments per atom gained is
\begin{equation}
\frac{r_+}{r}=\frac{1}{1-z}=\frac{S}{S-1}=21,
\end{equation}
accompanied by 20 detachments. The barrier $E$ changes all three rates by the same factor at fixed $K$ and leaves this ratio unchanged.

A second route to the net rate uses the coverages directly. From equation~\eqref{eq:kinkrates} and $\theta_\mathrm{eq}=k_-/(k_++k_-)$,
\begin{equation}
r=k_+\theta-k_-(1-\theta)=(k_++k_-)(\theta-\theta_\mathrm{eq}),
\label{eq:linear}
\end{equation}
which again gives 44.6 ms$^{-1}$. For this model the net rate is linear in the coverage, whereas the affinity is logarithmic in the activity.

A step gains $pr$ atoms per step site and unit time. One atom per step site completes a row and moves the step by $b$. The velocity is therefore
\begin{equation}
v=bpr=(0.3\ \mathrm{nm})(0.1)(44.6\ \mathrm{ms^{-1}})
=1.34\ \mu\mathrm{m\,s^{-1}} .
\end{equation}

To enclose the net rate, set $x=A/RT$ and use $e^y\ge1+y$, which holds for every real $y$. With $y=-x$ it gives $r=r_+(1-e^{-x})\le r_+x$. With $y=x$ it gives $r=r_-(e^x-1)\ge r_-x$. Together,
\begin{equation}
r_-\frac{A}{RT}\;\le\;r\;\le\;r_+\frac{A}{RT}.
\label{eq:bounds}
\end{equation}
Here $A/RT=0.04879$, and the bounds are 43.5 ms$^{-1}$ and 45.7 ms$^{-1}$. As $A$ tends to zero at fixed temperature, both one-way rates tend to the common exchange rate $r_0=k_+\theta_\mathrm{eq}$, and the bounds yield the linear law $r\simeq r_0A/RT$.

\paragraph{(d) Undersaturation.}
Replacing $S$ by $1/S$ reverses the sign of $A=RT\ln S$ and turns the reversibility into its reciprocal. Equation~\eqref{eq:theta} with the new supersaturation gives the new coverage, and equations~\eqref{eq:kinkrates} and~\eqref{eq:net} give the rates. The two states compare as follows.

\begin{center}
\begin{tabular}{lrr}
\hline
Quantity & Growth & Retreat\\
\hline
Supersaturation & 1.050 & 0.9524\\
$\theta$ & 0.10448 & 0.095694\\
$A$ (J mol$^{-1}$) & $406$ & $-406$\\
$r_+$ (ms$^{-1}$) & 936.0 & 857.3\\
$r_-$ (ms$^{-1}$) & 891.5 & 900.2\\
$r$ (ms$^{-1}$) & $44.6$ & $-42.9$\\
$rA/N_\mathrm{A}$ (eV s$^{-1}$) & 187 & 180\\
\hline
\end{tabular}
\end{center}

The kink now loses atoms on balance, and the step retreats. Net rate and affinity have both changed sign, so their product is still positive, as equation~\eqref{eq:ineq} demands. Since $r$ counts atoms per kink and $A$ is molar, $rA/N_\mathrm{A}$ is the Gibbs energy released per kink and unit time. The retreat is slower than the growth although the two affinities have equal magnitude: by equation~\eqref{eq:linear} the net rate is proportional to $\theta-\theta_\mathrm{eq}$, and the coverage lies closer to $\theta_\mathrm{eq}$ in the undersaturated state.

\paragraph{(e) Relaxation after the flux is stopped.}
There are $1/p$ step sites per kink, each with a terrace of $w$ sites, so each kink is supplied by
\begin{equation}
M=\frac{w}{p}=1000
\end{equation}
terrace sites. The numbers of kinks and terrace sites are held fixed. Every net attachment removes one adatom, and equation~\eqref{eq:linear} gives
\begin{equation}
M\frac{d\theta}{dt}=-r=-(k_++k_-)(\theta-\theta_\mathrm{eq}).
\end{equation}
The solution with initial coverage $\theta_0=0.10448$ is
\begin{equation}
\theta(t)=\theta_\mathrm{eq}+(\theta_0-\theta_\mathrm{eq})e^{-t/\tau},\qquad
\tau=\frac{M}{k_++k_-}=100\ \mu\mathrm{s}.
\label{eq:relax}
\end{equation}
During the relaxation a kink gains $M(\theta_0-\theta_\mathrm{eq})=4.48$ atoms on average.

The affinity falls with the coverage, because $S$ is an increasing function of $\theta$. The Gibbs energy released per kink is the integral of $rA/N_\mathrm{A}$ over time. With $r\,dt=-M\,d\theta$ and $A/N_\mathrm{A}=k_\mathrm{B}T\ln S$, it becomes an integral over coverage:
\begin{align}
\Delta G_\mathrm{rel}
&=\int_0^\infty\frac{rA}{N_\mathrm{A}}\,dt
=Mk_\mathrm{B}T\int_{\theta_\mathrm{eq}}^{\theta_0}
\ln\frac{\theta(1-\theta_\mathrm{eq})}{(1-\theta)\theta_\mathrm{eq}}\,d\theta \nonumber\\
&=Mk_\mathrm{B}T\left[\theta_0\ln\frac{\theta_0}{\theta_\mathrm{eq}}
+(1-\theta_0)\ln\frac{1-\theta_0}{1-\theta_\mathrm{eq}}\right].
\label{eq:released}
\end{align}
The numerical value is
\begin{equation}
\Delta G_\mathrm{rel}=(1000)(86.2\ \mathrm{meV})\,D
=9.47\ \mathrm{meV},
\end{equation}
where $D$ is the bracket in equation~\eqref{eq:released}. By equation~\eqref{eq:relax}, $\theta$ exceeds $\theta_\mathrm{eq}$ at every finite time. Both $r$ and $A$ therefore remain positive, and the Gibbs energy decreases throughout the approach to equilibrium.

\paragraph{Result.}
At $S=1.05$ the affinity is 406 J mol$^{-1}$ and the reversibility is 0.9524. The net attachment rate is 44.6 ms$^{-1}$ per kink, and the model step advances at 1.34 $\mu$m s$^{-1}$.